# How a thin insulating layer shifts the capacitance intercept of a barrier, part 2

A metal contact on n-type semiconductor has a thin insulating layer under the metal. The built-in potential $V_{bi}$ is sought from the straight line of $1/C^2$ against reverse bias $V_R>0$. Equations are in SI form; charges and capacitances are per unit area.

The uniform donor density is $N$, the semiconductor permittivity $\varepsilon_s$, and $q$ the positive elementary charge. The layer has thickness $d$, permittivity $\varepsilon_i$ and $C_i=\varepsilon_i/d$; an ideal layer has no charge inside or at its faces. The inner face adjoins the semiconductor. The total step $V=V_{bi}+V_R$ is shared between the surface band bending $\psi_s$ and the layer:

$$V_{bi}+V_R=\psi_s+\frac{Q}{C_i}. \tag{1}$$

Here $Q=qNW>0$ is the depletion charge and $W$ the depletion width. With $a=q\varepsilon_sN$, thermal term $V_{th}$ and small-signal capacitance $C=dQ/dV_R$,

$$\psi_s=\frac{Q^2}{2a}+V_{th},\qquad \frac1C=\frac Qa+\frac1{C_i},\qquad
\frac1{C^2}=\frac2a(V-V_{th})+\frac1{C_i^2}.$$

The last follows by squaring $1/C$ and using the voltage balance. Neglecting surface electrons, of density $n_s$, makes a relative error of about $n_s/N$ in $d\psi_s/dQ$. The line reaches zero at $V_R=-V_0$, where

$$V_0=V_{bi}-V_{th}+\Delta V,\qquad
\Delta V=\frac{a}{2C_i^2}=\frac{q\varepsilon_sNd^2}{2\varepsilon_i^2}. \tag{8}$$

The corrected intercept is $V_0+V_{th}$. The aligned-band barrier is $E_B=qV_{bi}+\zeta$, with $\zeta=E_c-E_F$ the distance from Fermi level to conduction band edge in the bulk.

Example: n-type InP under oxide at 300 K, $N=3\times10^{17}$ cm$^{-3}$, relative permittivities 12.5 and 4, $d=4$ nm, $E_B=0.750$ eV, $\zeta=11.7$ meV, $V_{bi}=0.7383$ V, $V_{th}=28.2$ mV, $C_i=885.4$ nF/cm$^2$. A numerical solution of Poisson's equation, without the depletion approximation, gave $C=189.08$ nF/cm$^2$ at zero bias and, from six points between 0 and 0.5 V, slope $3.760\times10^{13}$ cm$^4$ F$^{-2}$ V$^{-1}$ and $V_0=0.7440$ V.

Q: And the part of the intercept that is due to the layer?

A: It is the layer constant divided by the slope. The constant is $1/C_i^2=1.276\times10^{12}$ cm$^4$/F$^2$, so

$$\Delta V=\frac{1.276\times10^{12}}{3.760\times10^{13}}\ \text{V}=33.9\ \text{mV}.$$

The same numerical solution without the layer has its intercept at 0.7101 V, which is lower by 33.9 mV. Doubling the thickness to 8 nm, with everything else fixed, gives a shift of 135.7 mV. That is four times as much, as the factor $d^2$ requires. The formulas for slope and intercept were also tested at $N=1\times10^{17}$ cm$^{-3}$ with a 4 nm layer; the intercept agreed within 0.3 mV and the doping within 0.05 %.

Q: The true built-in potential is 0.738 V and you read 0.744 V. That is an error of 6 mV, hardly worth the trouble.

A: The reading is close because two errors nearly cancel: $33.9-28.2=5.7$ mV. Anyone who restores the thermal term obtains $0.7440+0.0282=0.7722$ V, too large by 33.9 mV, or 4.6 % of $V_{bi}$. The barrier derived from it is $0.7722+0.0117=0.7839$ eV instead of 0.7500 eV.

Setting $\Delta V=V_{th}$ gives the thickness at which the raw intercept equals $V_{bi}$:

$$d=\frac{\varepsilon_i}{\varepsilon_s}\sqrt{\frac{2\varepsilon_sV_{th}}{qN}}=4\ \text{nm}\times\sqrt{\frac{28.24}{33.93}}=3.65\ \text{nm}.$$

Here the doping, the permittivities and the temperature are those of the example. The numerical curve for this thickness has its intercept at 0.7383 V, equal to $V_{bi}$ to the digits given. A correct raw reading is therefore no evidence that the layer is absent.

Q: Perhaps I care about the band bending in the semiconductor rather than the total step. Is that also 0.74 V?

A: No, and here the difference is large. From $1/C=Q/a+1/C_i$ we have $Q=a(1/C-1/C_i)$. The slope gives $a=2/(3.760\times10^{13})=5.32\times10^{-14}$ in units of C$^2$ cm$^{-4}$ V$^{-1}$. At zero bias

$$Q=5.32\times10^{-14}\left(\frac1{189.08\times10^{-9}}-\frac1{885.4\times10^{-9}}\right)
=2.21\times10^{-7}\ \text{C/cm}^2 .$$

The layer voltage is $Q/C_i=0.250$ V, which leaves $\psi_s=0.7383-0.2499=0.4884$ V. The numerical solution gives this value too. The corrected intercept exceeds the band bending by 0.284 V. That is the layer voltage of 0.250 V plus $\Delta V=0.034$ V.

This also bears on the barrier. At zero bias the conduction band edge at the semiconductor surface lies $q\psi_s+\zeta$, or 0.500 eV, above the Fermi level. The capacitance measurement reports 0.784 eV. The two numbers describe different things: the first is the height of the band edge at the surface, and the second is the aligned-band barrier plus the error $q\Delta V$.

Q: Is the depletion approximation safe with the smaller band bending?

A: Yes. The ratio $\psi_s/(kT/q)$ is $488/25.85\approx19$, so the surface electron density is of order $10^{-8}$ of the doping. This is the size of the error found above for the capacitance of the semiconductor.

Q: Can I detect the layer from the plot itself?

A: Not from one ideal plot. It supplies a slope, which fixes $N$ if $\varepsilon_s$ is known, and an intercept, which fixes the sum $V_{bi}+\Delta V$. A bare contact with a built-in potential larger by $\Delta V$ would give the same line. You need $C_i$ from outside the straight part, or a series of samples. Toward flat bands the two contacts do differ, and in accumulation the capacitance levels off below $C_i$: in this model at 0.76 to 0.80 of $C_i$ for forward biases of 1.2 to 2.2 V, so it gives only an estimate of $C_i$ until the accumulation layer is allowed for. Adding $\zeta$ to the corrected intercept energy gives the extracted barrier

$$E_B^{\text{meas}}=q(V_0+V_{th})+\zeta=E_B+\frac{q^2\varepsilon_sd^2}{2\varepsilon_i^2}\,N .$$

If the samples differ in doping but share the same ideal layer and the same $E_B$, this is a straight line in $N$. Its value at $N=0$ is the aligned-band barrier.

Q: What if the doping is not uniform?

A: If the doping varies where the depletion edge moves during the sweep, the plot is curved, with or without a layer. Its local slope still gives the doping there, provided that the doping changes little over a Debye length, about 8 nm in the example; an abrupt step appears smeared out. A variation well inside the zone already depleted at zero bias is harder to notice: it leaves the plot straight but moves the intercept. A straight plot therefore does not prove that the doping is uniform up to the surface. To find the local slope, let $N(W)$ be the density at the depletion edge, taken as sharp. From $dQ=qN(W)\,dW$ and $dV=dQ/C$ we get $dW/dV=C/[qN(W)]$. With $1/C=W/\varepsilon_s+1/C_i$,

$$\frac{d}{dV}\frac1{C^2}=\frac2C\,\frac1{\varepsilon_s}\,\frac{dW}{dV}=\frac{2}{q\varepsilon_sN(W)} .$$

The layer does not distort this density. It does displace the depth to which the density is assigned: the true depth is $\varepsilon_s(1/C-1/C_i)$, while the bare-contact formula $\varepsilon_s/C$ gives a depth greater by $\varepsilon_sd/\varepsilon_i$. In the example that is $12.5\times4/4=12.5$ nm.

Q: You forbid charge at the interface. Suppose there is some, fixed in amount.

A: Let a sheet charge $\sigma$ sit at the inner face. The displacement in the layer then has magnitude $Q+\sigma$, and the balance (1) becomes

$$V=\psi_s+\frac{Q+\sigma}{C_i}.$$

This is the old equation with $V_{bi}$ replaced by $V_{bi}-\sigma/C_i$. Since $\sigma$ is constant, differentiation removes it and the slope is unchanged. A positive sheet of $10^{11}$ elementary charges per cm$^2$ is $1.60\times10^{-8}$ C/cm$^2$, so the intercept moves by $-1.60\times10^{-8}/(885.4\times10^{-9})$ V $=-18.1$ mV. The numerical curve with this charge moves by the same amount. Such a charge thus offsets about half of the layer shift, and twice as much would cancel it to within about 2 mV.

Q: And interface states, whose charge changes with bias?

A: They do more harm, because they alter the slope. Take a density $D$ per area and energy, constant over the relevant range. Assume that the states are filled according to the semiconductor's Fermi level, follow the slow bias and are too slow for the test signal. For deep states, following the bias is an idealisation. At 300 K, with a capture cross-section of $10^{-15}$ cm$^2$, a state 0.5 eV below the conduction band edge emits its electron to that band in about 10 ms, but one 0.9 eV below needs many hours. A state that deep lies nearer the valence band and, with the same cross-section, exchanges holes with it in about 0.1 ms. Whether it empties then depends on whether holes collect at the surface. Raising the surface band empties some of them, so their charge becomes more positive. Let them be neutral at $\psi_s=\psi_0$, the ideal zero-bias band bending. Then $\sigma=q^2D(\psi_s-\psi_0)$, and with $\alpha=q^2D/C_i$ the balance reads

$$V=\psi_s+\frac Q{C_i}+\alpha(\psi_s-\psi_0).$$

The test signal finds $\sigma$ frozen, so $1/C=Q/a+1/C_i$ still holds. Squaring as before and replacing $\psi_s+Q/C_i$ from the new balance gives

$$\frac1{C^2}=\frac2a\left[V-V_{th}-\alpha(\psi_s-\psi_0)\right]+\frac1{C_i^2}.$$

The last term in the bracket grows with bias and lowers the slope. Since $\psi_s$ is not linear in $V$, it also bends the plot.

Q: By how much?

A: For $D=10^{12}$ cm$^{-2}$ eV$^{-1}$, $\alpha=1.60\times10^{-7}/(885.4\times10^{-9})=0.181$. In the ideal contact, 0.5 V of bias raises $\psi_s$ from 0.4884 to 0.8953 V, by 0.407 V; the remaining 0.093 V goes to the layer, 0.229 times as much. If that ratio is kept as an estimate, the band bending now takes a fraction $1/(1+0.229+0.181)=0.71$ of the added bias. The slope falls by the fraction $0.181\times0.71=0.13$, and the apparent doping rises to $3.0/0.87=3.4$ in units of $10^{17}$ cm$^{-3}$.

The numerical solution gives 3.44 in the same units and an intercept of 0.853 V. That is 109 mV above the ideal contact with the same layer, about three times $\Delta V$. For $D=10^{11}$ cm$^{-2}$ eV$^{-1}$ the intercept is 0.755 V, a rise of 11 mV.

Q: At least the curvature would warn me.

A: Not reliably. Even with $10^{12}$ cm$^{-2}$ eV$^{-1}$ the largest departure from the fitted line is $2.8\times10^{-4}$ of the local value of $1/C^2$ for six points, and $3.5\times10^{-4}$ for densely spaced points. To use it as a warning you would need data of better relative precision than that. This figure assumes that all the states follow the bias. If the deeper ones stay filled during the sweep, the slope changes where they stop responding, and the departure can be many times larger. A straight plot does not establish that interface states are absent. A doping that disagrees with an independent measurement is the clearer sign in this example.

Q: How far may I extend the reverse bias? With the layer blocking current, holes could collect at the surface.

A: In the worst case the holes share the Fermi level of the bulk electrons. The ratio of surface hole density to doping is then about $2\times10^{-6}$ at 0.5 V (the nondegenerate estimate from $n_i^2/N$ gives $2.5\times10^{-6}$), so the plotted range is safe. The ratio grows as $e^{q\psi_s/kT}$ and reaches one when $\psi_s$ has risen by a further $25.85\ \text{mV}\times\ln(5\times10^5)=0.34$ V, to about 1.23 V. There $Q=\sqrt{2a(\psi_s-V_{th})}=3.6\times10^{-7}$ C/cm$^2$ and the layer takes 0.40 V. The total is about 1.64 V, which corresponds to a reverse bias near 0.9 V. If the holes also follow the test signal, the departure comes earlier: $1/C^2$ lies 0.2 % below the line at 0.7 V, about 1 % below at 0.75 V, and 6 % below at 0.8 V, where their surface density is a few per cent of the doping. Beyond this range, the line continues only if holes are generated too slowly to collect or leak away through the layer.

Q: And breakdown or leakage?

A: At 0.5 V the peak field is 0.27 MV/cm in the InP and 0.86 MV/cm in the layer. Rough breakdown fields are 0.5 MV/cm for InP and 10 MV/cm for a good silica-like oxide, so the InP has the smaller margin. For direct tunnelling through a uniform layer with a 3 eV barrier and an effective mass of half the free-electron mass, the transmission is about $e^{-50}$. The resulting zero-bias leakage is negligible beside the capacitive current at 1 MHz. This estimate says nothing about conduction through defects or pinholes, which has to be measured.

Q: How close is all this to a real InP diode?

A: The permittivity and electron mass of InP are close to accepted values, and a silica-like layer of a few nanometres can be deposited. Two inputs need a comment. The barrier of 0.75 eV is well above the rough 0.4 to 0.5 eV of metals placed directly on n-type InP, and the high doping enlarges the layer shift, which is proportional to $N$. At $10^{16}$ cm$^{-3}$, with the same layer, $\Delta V$ would be $33.9/30=1.1$ mV and could usually be ignored. The assumption that real devices break first is the absence of interface charge. State densities of $10^{11}$ to $10^{12}$ cm$^{-2}$ eV$^{-1}$ are plausible for oxides on InP, and they raise the intercept by 11 to 109 mV if they are neutral at the ideal zero-bias band bending and all follow the bias. A different neutral level, or deep states that empty too slowly, would change these figures considerably. Each $10^{11}$ cm$^{-2}$ of positive fixed charge at the inner face lowers the intercept by 18 mV; charge inside the layer counts less, in proportion to its distance from the metal. The calculated 34 mV is therefore a correction to apply after the interface charge has been determined; the intercept alone cannot isolate it. The values behind these estimates are listed in the numerical output.

## Computed results

```
INPUTS (rough typical values, n-InP with thin oxide)
temperature = 300 K, kT/q = 25.85 mV
doping N = 3.0e+17 cm^-3
relative permittivity: InP 12.5, layer 4.0
layer thickness d = 4.0 nm
barrier = 0.750 eV
masses: electron 0.08, hole 0.6 m_e
gap = 1.34 eV
IDEAL CONTACT
band density N_c = 5.678e+17 cm^-3
E_c - E_F in bulk = 11.70 meV
built-in potential V_bi = 0.7383 V
thermal term V_th = 28.24 mV
degeneracy part of V_th = 2.39 mV
layer capacitance C_i = 885.4 nF/cm^2
layer constant 1/C_i^2 = 1.276e+12 cm^4/F^2
layer shift, formula = 33.93 mV
NUMERICAL C-V CURVE
V_R = 0.0 V: C = 189.08 nF/cm^2, 1/C^2 = 2.7971e+13 cm^4/F^2
V_R = 0.1 V: C = 177.53 nF/cm^2, 1/C^2 = 3.1730e+13 cm^4/F^2
V_R = 0.2 V: C = 167.86 nF/cm^2, 1/C^2 = 3.5490e+13 cm^4/F^2
V_R = 0.3 V: C = 159.62 nF/cm^2, 1/C^2 = 3.9249e+13 cm^4/F^2
V_R = 0.4 V: C = 152.48 nF/cm^2, 1/C^2 = 4.3009e+13 cm^4/F^2
V_R = 0.5 V: C = 146.23 nF/cm^2, 1/C^2 = 4.6769e+13 cm^4/F^2
largest relative misfit of line = 4.8e-08
doping from slope = 3.0000e+17 cm^-3
intercept V_0: fit 0.7440 V, formula 0.7440 V
intercept without layer, fit = 0.7101 V
layer shift from fits: 4 nm 33.93 mV, 8 nm 135.72 mV
V_0 + V_th = 0.7722 V
extracted barrier = 0.7839 eV
zero-bias charge Q = 0.2213 uC/cm^2
zero-bias band bending = 0.4884 V
zero-bias drop in layer = 0.2499 V
V_0 + V_th - band bending = 0.2838 V
cancellation thickness = 3.65 nm
intercept at that thickness = 0.7383 V
NEGLECTED EFFECTS
fixed charge +1e11 cm^-2: intercept shift = -18.10 mV
states 1e11 cm^-2 eV^-1: V_0 = 0.7550 V, N = 3.044e+17 cm^-3, misfit 3.9e-05
states 1e12 cm^-2 eV^-1: V_0 = 0.8534 V, N = 3.440e+17 cm^-3, misfit 2.8e-04
band bending at 0.5 V reverse = 0.8953 V
worst-case surface holes / N = 2.5e-06
peak field: InP 0.274, layer 0.858 MV/cm
layer tunnelling: barrier 3.0 eV, mass 0.5 m_e
tunnelling exponent = 50.2
leakage / capacitive current at 1 MHz = 1.8e-23
InP tunnelling energy E_00 = 10.17 meV
```
